# Mean free path between hard recoils and the separation of subcascades: test program

```python
"""Mean free path between recoils above a fixed energy T0.

Cross-section: dsigma = C E^-m T^(-1-m) dT for 0 < T <= gamma*E.
Result under test, with x = (gamma*E/T0)^m and N atoms per volume:
    lambda(E) = m T0^m E^m / (N C (1 - 1/x)),
which grows as E^m only for gamma*E >> T0 and has a minimum at x = 2.
E: particle energy, T: recoil energy, NC: the product N*C.
Soft recoils have T < T0, hard recoils T > T0.
Example: yttrium recoils in yttrium; energies in keV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar


# ---------- derived formulas ----------
def mfp(E, T0, m, NC=1.0, gamma=1.0):
    x = (gamma * E / T0) ** m
    return m * T0**m * E**m / (NC * (1 - 1 / x))


def exponent(E, T0, m, gamma=1.0):
    x = (gamma * E / T0) ** m
    return m * (x - 2) / (x - 1)


def soft_loss(E, T0, m, NC=1.0):
    return NC * E**-m * T0 ** (1 - m) / (1 - m)


def path_range(T, m, NC=1.0):
    return (1 - m) * T ** (2 * m) / (2 * m * NC)


def median_recoil(E, T0, m):
    return (0.5 * (T0**-m + E**-m)) ** (-1 / m)


def mean_recoil(E, T0, m):
    top = E ** (1 - m) - T0 ** (1 - m)
    return m / (1 - m) * top / (T0**-m - E**-m)


# ---------- the same quantities from their definitions ----------
def integrate(func, low, high):
    return quad(func, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def moment(power, E, low, high, m):
    """Integral of T^power dsigma, taken over ln T, with N*C = 1."""
    def integrand(y):
        T = np.exp(y)
        return T**power * E**-m * T ** (-1 - m) * T
    return integrate(integrand, np.log(low), np.log(high))


def mfp_numeric(E, T0, m, gamma=1.0):
    return 1 / moment(0, E, T0, gamma * E, m)


def slope(func, E, h=1e-3):
    """Logarithmic derivative by central difference."""
    return np.log(func(E * np.exp(h)) / func(E * np.exp(-h))) / (2 * h)


for m in (0.25, 1 / 3, 0.5, 0.8, 1.0):
    for gamma in (0.7, 1.0):
        for E in (3.0, 20.0, 900.0):
            numeric = mfp_numeric(E, 1.0, m, gamma)
            assert abs(mfp(E, 1.0, m, 1.0, gamma) / numeric - 1) < 1e-7
            p = slope(lambda e: mfp_numeric(e, 1.0, m, gamma), E)
            assert abs(p - exponent(E, 1.0, m, gamma)) < 1e-4
        found = minimize_scalar(
            lambda y: mfp_numeric(np.exp(y), 1.0, m, gamma),
            bounds=(np.log(1.05 / gamma), np.log(1000 / gamma)),
            method="bounded", options={"xatol": 1e-8})
        assert abs(gamma * np.exp(found.x) / 2 ** (1 / m) - 1) < 1e-3
    # far above threshold the exponent tends to m
    assert abs(slope(lambda e: mfp_numeric(e, 1.0, m), 1e12) - m) < 2e-3
    # threshold tied to the energy: both scale together
    scaled = mfp_numeric(60.0, 3.0, m) / mfp_numeric(20.0, 1.0, m)
    assert abs(scaled / 3 ** (2 * m) - 1) < 1e-7

for m in (0.25, 1 / 3, 0.5, 0.8):
    tiny = np.exp(-28 / (1 - m))
    E, T0 = 50.0, 2.0
    soft_numeric = moment(1, E, T0 * tiny, T0, m)
    assert abs(soft_loss(E, T0, m) / soft_numeric - 1) < 1e-6
    gap_energy = soft_numeric * mfp_numeric(E, T0, m)
    expected = m / (1 - m) * T0 / (1 - (T0 / E) ** m)
    assert abs(gap_energy / expected - 1) < 1e-6

    def per_log_energy(y):
        e = np.exp(y)
        return e / moment(1, e, e * tiny, e, m)
    R_numeric = quad(per_log_energy, np.log(T0) - 20 / (2 * m),
                     np.log(T0), epsabs=0, epsrel=1e-8, limit=200)[0]
    assert abs(path_range(T0, m) / R_numeric - 1) < 1e-6
    ratio = 2 * m**2 / (1 - m) * (E / T0) ** m / (1 - (T0 / E) ** m)
    assert abs(mfp_numeric(E, T0, m) / R_numeric / ratio - 1) < 1e-6
    density_ratio = soft_numeric * R_numeric / T0
    assert abs(density_ratio / ((T0 / E) ** m / (2 * m)) - 1) < 1e-6
    hard = moment(0, E, T0, E, m)
    below = moment(0, E, T0, median_recoil(E, T0, m), m)
    assert abs(below / hard - 0.5) < 1e-7
    average = moment(1, E, T0, E, m) / hard
    assert abs(average / mean_recoil(E, T0, m) - 1) < 1e-7
    far = median_recoil(1e16, 1.0, m)
    assert abs(path_range(far, m) / path_range(1.0, m) - 4) < 2e-3

# ---------- yttrium in yttrium ----------
Z, mass_u, density = 39, 88.906, 4.47      # density in g/cm3, rough
m, lambda_m, T0 = 0.5, 0.327, 10.0
N = density * const.N_A / mass_u / 1e21    # atoms per nm3
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e6          # keV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9     # nm
a = 0.8853 * bohr / np.sqrt(2 * Z ** (2 / 3))
E_L = 2 * Z**2 * e2 / a
C = np.pi * a**2 / 2 * lambda_m * E_L ** (2 * m)
NC = N * C


def reduced_sigma(E, T, f):
    """dsigma/dT from the reduced scattering function f(t)."""
    t = E * T / E_L**2
    return np.pi * a**2 / 2 * f(t) * t**-1.5 * E / E_L**2


def f_power(t):
    return lambda_m * t ** (0.5 - m)


def f_thomas_fermi(t):
    base = 1 + (2 * 1.309 * t ** (2 / 3)) ** (2 / 3)
    return 1.309 * t ** (1 / 6) * base**-1.5


def mfp_reduced(E, f):
    return 1 / (N * integrate(lambda T: reduced_sigma(E, T, f), T0, E))


assert abs(mfp_reduced(100.0, f_power) / mfp(100.0, T0, m, NC) - 1) < 1e-7
# at very large E*T the scattering function must give Rutherford's law
big = 1e4 * E_L
rutherford = np.pi * Z**4 * e2**2 / (big * big**2)
assert abs(reduced_sigma(big, big, f_thomas_fermi) / rutherford - 1) < 1e-3


def electronic_loss(E):
    """Lindhard-Scharff electronic stopping, keV/nm."""
    rest = mass_u * 1e3 * const.physical_constants[
        "atomic mass constant energy equivalent in MeV"][0]
    speed = np.sqrt(2 * E / rest) / const.alpha
    shape = Z ** (13 / 6) / (2 * Z ** (2 / 3)) ** 1.5
    return N * 8 * np.pi * e2 * bohr * shape * speed


def mean_gap(E0, with_electrons):
    """Mean path to the next hard recoil, with continuous energy loss.

    A track that slows to T0 without a hard recoil ends there.
    """
    E = np.linspace(T0, E0, 20001)
    loss = soft_loss(E, T0, m, NC)
    if with_electrons:
        loss = loss + electronic_loss(E)
    hard_rate = NC * E**-m * (T0**-m - E**-m) / m
    total = cumulative_trapezoid(hard_rate / loss, E, initial=0)
    survival = np.exp(total - total[-1])
    return trapezoid(survival / loss, E)


def simulate(E0, cutoff, count, seed):
    """Recoil-by-recoil flight to the next hard recoil.

    Recoils are drawn above the cutoff with no upper limit; those with
    T > E are impossible and count as no collision.
    Returns mean path, its standard error and mean projected path.
    """
    rng = np.random.default_rng(seed)
    E = np.full(count, E0)
    path, depth, cosine = np.zeros(count), np.zeros(count), np.ones(count)
    paths, depths = [], []
    while E.size:
        rate = NC * E**-m * cutoff**-m / m
        step = rng.exponential(size=E.size) / rate
        path = path + step
        depth = depth + cosine * step
        T = cutoff * (1 - rng.random(E.size)) ** (-1 / m)
        real = T <= E
        hard = real & (T > T0)
        T = np.where(real & ~hard, T, 0.0)
        cos_t = np.sqrt(1 - T / E)         # equal masses
        turn = np.sqrt(np.maximum(0, 1 - cosine**2)) * np.sqrt(T / E)
        azimuth = np.cos(2 * np.pi * rng.random(E.size))
        cosine = np.clip(cosine * cos_t + turn * azimuth, -1, 1)
        E = E - T
        done = hard | (E <= T0)
        paths.append(path[done])
        depths.append(depth[done])
        keep = ~done
        E, path = E[keep], path[keep]
        depth, cosine = depth[keep], cosine[keep]
    paths, depths = np.concatenate(paths), np.concatenate(depths)
    return paths.mean(), paths.std() / np.sqrt(count), depths.mean()


runs = {E: simulate(E, T0 / 400, 200000, 7) for E in (100.0, 400.0)}
coarse = simulate(100.0, T0 / 100, 200000, 8)
for E, run in runs.items():
    # statistics, cutoff and loss fluctuations are each a few tenths of 1%
    assert abs(run[0] / mean_gap(E, False) - 1) < 0.015
E = 400.0
first_order = 1 - exponent(E, T0, m) * soft_loss(E, T0, m, NC) \
    * mfp(E, T0, m, NC) / E
assert abs(mean_gap(E, False) / mfp(E, T0, m, NC) - first_order) < 0.003
assert runs[400.0][2] > runs[100.0][2]
assert mfp_reduced(400.0, f_thomas_fermi) > mfp_reduced(100.0, f_thomas_fermi)

R0 = path_range(T0, m, NC)
print(f"Y density (rough) {density} g/cm3, N = {N:.2f} nm^-3")
print(f"screening length a = {a:.5f} nm, E_L = {E_L:.1f} keV")
print(f"m = {m}, lambda_m = {lambda_m}, T0 = {T0:.0f} keV")
print(f"C = {C:.5f} keV nm2, N*C = {NC:.4f} keV/nm (m = 1/2)")
print(f"energy of minimum lambda = {2 ** (1 / m) * T0:.1f} keV")
print(f"minimum lambda = {mfp(2 ** (1 / m) * T0, T0, m, NC):.2f} nm")
print(f"R(T0) = {R0:.2f} nm, T0/R(T0) = {T0 / R0:.3f} keV/nm")
for E in (50.0, 100.0, 200.0, 400.0):
    lam = mfp(E, T0, m, NC)
    s = soft_loss(E, T0, m, NC)
    Tmed = median_recoil(E, T0, m)
    print(f"E = {E:.0f} keV: lambda = {lam:.2f} nm, "
          f"E^m term alone = {m * (T0 * E)**m / NC:.2f} nm")
    print(f"  local exponent = {exponent(E, T0, m):.3f}, "
          f"lambda/R(T0) = {lam / R0:.2f}")
    print(f"  soft loss = {s:.3f} keV/nm, per gap = {s * lam:.2f} keV")
    print(f"  soft loss/(T0/R(T0)) = {s * R0 / T0:.3f}")
    print(f"  median recoil = {Tmed:.1f} keV, its range = "
          f"{path_range(Tmed, m, NC):.2f} nm")
    print(f"  mean hard recoil = {mean_recoil(E, T0, m):.1f} keV")
growth = mfp(400.0, T0, m, NC) / mfp(100.0, T0, m, NC)
print(f"lambda(400 keV)/lambda(100 keV) = {growth:.3f}, "
      f"4^m = {4**m:.3f}")
for E in (100.0, 400.0):
    lam, run = mfp(E, T0, m, NC), runs[E]
    lam_tf = mfp_reduced(E, f_thomas_fermi)
    p_tf = slope(lambda e: mfp_reduced(e, f_thomas_fermi), E)
    m_tf = 0.5 - slope(f_thomas_fermi, E * T0 / E_L**2)
    print(f"Neglected effects at E = {E:.0f} keV:")
    print(f"  mean gap with soft loss = {mean_gap(E, False):.2f} nm")
    print(f"  Monte Carlo gap = {run[0]:.2f} +- {run[1]:.2f} nm")
    print(f"  Monte Carlo projected gap = {run[2]:.2f} nm")
    print(f"  electronic stopping = {electronic_loss(E):.3f} keV/nm, "
          f"per lambda = {electronic_loss(E) * lam:.1f} keV")
    print(f"  gap with soft + electronic = {mean_gap(E, True):.2f} nm")
    print(f"  Thomas-Fermi lambda = {lam_tf:.2f} nm, "
          f"local exponent = {p_tf:.3f}")
    print(f"  Thomas-Fermi effective m at T0 = {m_tf:.3f}")
print(f"Monte Carlo shift, cutoff {T0 / 100:.3f} -> {T0 / 400:.3f} keV: "
      f"{runs[100.0][0] - coarse[0]:.2f} nm (100 keV)")
impact = 1 / np.sqrt(np.pi * N * mfp(100.0, T0, m, NC))
print(f"hard-recoil impact parameter at 100 keV = {impact:.4f} nm")
print(f"atomic spacing N^(-1/3) = {N ** (-1 / 3):.3f} nm")
print("checks complete")
```

Printed output:

```
Y density (rough) 4.47 g/cm3, N = 30.28 nm^-3
screening length a = 0.00977 nm, E_L = 448.4 keV
m = 0.5, lambda_m = 0.327, T0 = 10 keV
C = 0.02198 keV nm2, N*C = 0.6655 keV/nm (m = 1/2)
energy of minimum lambda = 40.0 keV
minimum lambda = 30.05 nm
R(T0) = 7.51 nm, T0/R(T0) = 1.331 keV/nm
E = 50 keV: lambda = 30.39 nm, E^m term alone = 16.80 nm
  local exponent = 0.095, lambda/R(T0) = 4.05
  soft loss = 0.595 keV/nm, per gap = 18.09 keV
  soft loss/(T0/R(T0)) = 0.447
  median recoil = 19.1 keV, its range = 14.35 nm
  mean hard recoil = 22.4 keV
E = 100 keV: lambda = 34.75 nm, E^m term alone = 23.76 nm
  local exponent = 0.269, lambda/R(T0) = 4.62
  soft loss = 0.421 keV/nm, per gap = 14.62 keV
  soft loss/(T0/R(T0)) = 0.316
  median recoil = 23.1 keV, its range = 17.35 nm
  mean hard recoil = 31.6 keV
E = 200 keV: lambda = 43.28 nm, E^m term alone = 33.60 nm
  local exponent = 0.356, lambda/R(T0) = 5.76
  soft loss = 0.298 keV/nm, per gap = 12.88 keV
  soft loss/(T0/R(T0)) = 0.224
  median recoil = 26.7 keV, its range = 20.07 nm
  mean hard recoil = 44.7 keV
E = 400 keV: lambda = 56.44 nm, E^m term alone = 47.52 nm
  local exponent = 0.406, lambda/R(T0) = 7.51
  soft loss = 0.210 keV/nm, per gap = 11.88 keV
  soft loss/(T0/R(T0)) = 0.158
  median recoil = 29.8 keV, its range = 22.41 nm
  mean hard recoil = 63.2 keV
lambda(400 keV)/lambda(100 keV) = 1.624, 4^m = 2.000
Neglected effects at E = 100 keV:
  mean gap with soft loss = 33.17 nm
  Monte Carlo gap = 33.14 +- 0.07 nm
  Monte Carlo projected gap = 30.74 nm
  electronic stopping = 0.314 keV/nm, per lambda = 10.9 keV
  gap with soft + electronic = 31.77 nm
  Thomas-Fermi lambda = 26.08 nm, local exponent = 0.250
  Thomas-Fermi effective m at T0 = 0.435
Neglected effects at E = 400 keV:
  mean gap with soft loss = 55.75 nm
  Monte Carlo gap = 55.73 +- 0.12 nm
  Monte Carlo projected gap = 54.94 nm
  electronic stopping = 0.627 keV/nm, per lambda = 35.4 keV
  gap with soft + electronic = 53.79 nm
  Thomas-Fermi lambda = 45.15 nm, local exponent = 0.514
  Thomas-Fermi effective m at T0 = 0.500
Monte Carlo shift, cutoff 0.100 -> 0.025 keV: -0.20 nm (100 keV)
hard-recoil impact parameter at 100 keV = 0.0174 nm
atomic spacing N^(-1/3) = 0.321 nm
checks complete
```
